# Interstitial supersaturation during silicon oxidation: first-order and pair surface loss: a program that tests the result

```python
"""
Result under test: oxidation of silicon injects self-interstitials with a flux
proportional to the oxide growth rate R. If the surface removes them by a
first-order process, the supersaturation sigma = C/C* - 1 equals R/R1.
If it removes them in pairs, sigma = sqrt(1 + R/R2) - 1: linear at low R and
a square root at high R.
Symbols: C interstitial concentration at the interface, C* its equilibrium
value, k1 first-order surface loss velocity, K2 pair-loss coefficient (atoms
lost), D interstitial diffusivity, lambda capture length of bulk sinks,
R1 and R2 the characteristic growth rates of the two laws.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq
from scipy.special import erfcx


def excess(g, linear, pair):
    """Root sigma of linear*sigma + pair*((1+sigma)^2 - 1) = g."""
    b = linear + 2 * pair
    return 2 * g / (b + np.sqrt(b * b + 4 * pair * g))


# ---- Test: diffusion equation with a reacting surface (D = 1) ----
def diffuse_from_surface(g, loss, sink_rate, storage, times, depth):
    grid = np.linspace(0, 1, 401)
    x = depth * np.sinh(5 * grid) / np.sinh(5)
    dx = np.diff(x)
    volume = np.zeros(x.size)
    volume[:-1] += dx / 2
    volume[1:] += dx / 2

    def rhs(t, u):
        flux = (u[:-1] - u[1:]) / dx
        gain = np.zeros(u.size)
        gain[:-1] -= flux
        gain[1:] += flux
        gain[0] += g - loss(u[0])
        return (gain / volume - sink_rate * u) / storage

    sol = solve_ivp(rhs, (0, times[-1]), np.zeros(x.size), method="LSODA",
                    t_eval=times, rtol=1e-7, atol=1e-9, lband=1, uband=1)
    assert sol.success
    return x, sol.y


# Transient, first-order surface, storage factor 3, no bulk sinks.
times = np.array([0.3, 3.0, 30.0])
x, u = diffuse_from_surface(5.0, lambda v: v, 0.0, 3.0, times, 60.0)
transient_error = np.max(np.abs(u[0] / (5 * (1 - erfcx(np.sqrt(times / 3))))
                                - 1))
assert transient_error < 5e-3   # grid error of the finite volumes

# Steady state with bulk sinks of capture length 4, both surface laws.
steady_error = 0.0
for linear, pair in ((1.0, 0.0), (0.0, 0.1)):
    x, u = diffuse_from_surface(
        5.0, lambda v: linear * v + pair * ((1 + v)**2 - 1),
        1 / 16, 1.0, np.array([300.0]), 60.0)
    surface = u[0, 0]
    steady_error = max(steady_error, abs(
        surface / excess(5.0, linear + 1 / 4, pair) - 1))
    assert abs(np.interp(4.0, x, u[:, 0]) / surface - np.exp(-1)) < 2e-3
assert steady_error < 3e-3      # grid error of the finite volumes


# ---- Test: loss laws from random single-atom and pair events ----
def mean_count(injection, equilibrium, order, size=420):
    """Stationary mean number on a surface patch, from the master equation."""
    W = np.zeros((size, size))

    def add(start, end, rate):
        if 0 <= end < size:
            W[end, start] += rate
            W[start, start] -= rate

    for n in range(size):
        add(n, n + 1, injection)
        if order == 1:
            add(n, n - 1, n)
            add(n, n + 1, equilibrium)
        else:
            add(n, n - 2, n * (n - 1) / 2)
            add(n, n + 2, equilibrium**2 / 2)
    W[0, :] = 1.0               # normalization replaces a redundant row
    source = np.zeros(size)
    source[0] = 1.0
    return np.arange(size) @ np.linalg.solve(W, source)


for injection in (40.0, 160.0):
    assert abs(mean_count(injection, 40.0, 1) / (40 + injection) - 1) < 1e-6
pair_error = 0.0
for injection in (800.0, 1e4, 4e4):
    mean_field = 40 * (1 + excess(injection, 0.0, 40.0**2))
    pair_error = max(pair_error, abs(
        mean_count(injection, 40.0, 2) / mean_field - 1))
assert pair_error < 0.01        # number fluctuations, of order 1/mean
pair_ratio = mean_count(4e4, 5.0, 2) / mean_count(1e4, 5.0, 2)
assert abs(pair_ratio - 2) < 0.02


# ---- Test: local exponent from numerical roots of the balance ----
def numerical_root(g, linear, pair):
    return brentq(lambda v: linear * v + pair * ((1 + v)**2 - 1) - g,
                  0, 1e7, xtol=1e-14, rtol=1e-13)


def local_exponent(sigma, linear, pair):
    beta = 2 + linear / pair
    return (sigma + beta) / (2 * sigma + beta)


for linear in (0.0, 100.0):
    for g in (1.0, 1e2, 1e4, 1e8):
        slope = np.log(numerical_root(g * 1.001, linear, 1.0)
                       / numerical_root(g / 1.001, linear, 1.0)) \
            / (2 * np.log(1.001))
        sigma = numerical_root(g, linear, 1.0)
        assert abs(slope - local_exponent(sigma, linear, 1.0)) < 1e-5
        if linear == 0:
            s = 1 + sigma
            assert abs(slope - (s + 1) / (2 * s)) < 1e-5

# ---- Worked example: illustrative values for silicon at 1000 C ----
T = 1000 + const.zero_Celsius              # K
kT = const.k * T / const.e                 # eV
N_ox, N_si = 2.2e22, 5.0e22                # SiO2 units, Si atoms, cm^-3
theta = 1e-3                               # injected fraction
C_eq, D_int, k1 = 1e11, 5e-6, 0.05         # cm^-3, cm^2/s, cm/s
dry, steam = (11700.0, 165.0), (287000.0, 226.0)   # B nm^2/h, A nm
x_start, x_ref, hours = 20.0, 50.0, 1.0
D_boron = 1.5e-14                          # cm^2/s
D_nm = D_boron * 1e14 * 3600               # nm^2/h
marker_depth, marker_width = 1500.0, 30.0  # nm
to_cm_s = 1e-7 / 3600                      # nm/h to cm/s


def growth_rate(thickness, law):
    return law[0] / (law[1] + 2 * thickness)


def thickness_at(t, law):
    total = x_start**2 + law[1] * x_start + law[0] * t
    return (-law[1] + np.sqrt(law[1]**2 + 4 * total)) / 2


R_ref = growth_rate(x_ref, dry)
g_ref = theta * N_ox * R_ref * to_cm_s
sigma_ref = excess(g_ref, k1 * C_eq, 0.0)
K2 = g_ref / (C_eq**2 * ((1 + sigma_ref)**2 - 1))
R1 = k1 * C_eq / (theta * N_ox) / to_cm_s
R2 = K2 * C_eq**2 / (theta * N_ox) / to_cm_s


def sigma_first(R):
    return R / R1


def sigma_pair(R):
    return np.sqrt(1 + R / R2) - 1


# Excess diffusion time: integrate growth and supersaturation together.
x_end = thickness_at(hours, dry)
t_steam = (x_end**2 - x_start**2 + steam[1] * (x_end - x_start)) / steam[0]
extra = {}
for name, law, duration in (("dry", dry, hours), ("steam", steam, t_steam)):
    def grow(t, y):
        R = growth_rate(y[0], law)
        return [R, sigma_first(R), sigma_pair(R)]
    end = solve_ivp(grow, (0, duration), [x_start, 0, 0],
                    rtol=1e-10, atol=1e-12).y[:, -1]
    assert abs(end[0] / x_end - 1) < 1e-7
    assert abs(end[1] / ((x_end - x_start) / R1) - 1) < 1e-7
    by_thickness = quad(lambda z: sigma_pair(growth_rate(z, law))
                        / growth_rate(z, law), x_start, x_end)[0]
    assert abs(end[2] / by_thickness - 1) < 1e-7
    extra[name] = (duration, end[1], end[2])
assert extra["steam"][2] < 0.5 * extra["dry"][2]


def added_spread(time_sum):
    return np.sqrt(2 * D_nm * time_sum)


# Marker diffused on a grid, closed surface, first-order supersaturation.
z = np.arange(0.0, 3001.0, 10.0)
profile = np.exp(-(z - marker_depth)**2 / (2 * marker_width**2))
profile /= profile.sum()


def marker_rhs(t, c):
    R = growth_rate(thickness_at(t, dry), dry)
    flux = D_nm * (1 + sigma_first(R)) * (c[:-1] - c[1:]) / 100.0
    change = np.zeros(c.size)
    change[:-1] -= flux
    change[1:] += flux
    return change


final = solve_ivp(marker_rhs, (0, hours), profile, method="LSODA",
                  rtol=1e-7, atol=1e-11, lband=1, uband=1).y[:, -1]
variance = final @ z**2 - (final @ z)**2
expected = marker_width**2 + added_spread(hours + extra["dry"][1])**2
assert abs(variance / expected - 1) < 3e-3   # closed surface clips far tails

# Demands of pair loss on the interface, and sizes of neglected effects.
ads_length = np.sqrt(K2 / D_int)           # pair coefficient taken as D_int
ads_density = ads_length * C_eq * (1 + sigma_ref)
site_density = N_si**(2 / 3)
layer = 0.3e-7                             # cm, interface layer thickness
binding = kT * np.log(ads_length / layer)
capture_length = 1e-2                      # cm
storage = 1000.0                           # trapping factor
tau = storage * D_int / k1**2
f_int = 0.95                               # interstitial share for boron
N_peak, n_i = 1e18, 1e19                   # cm^-3
hole_ratio = N_peak / (2 * n_i) + np.sqrt(1 + (N_peak / (2 * n_i))**2)
E_form = 3.2                               # eV, formation energy
C_shift = np.exp(E_form / kT * (1 - T / (T + 10))) - 1

print(f"Test: transient formula, largest rel. error {transient_error:.1e}")
print(f"Test: steady balance with sinks, rel. error {steady_error:.1e}")
print(f"Test: pair master equation vs mean field, error {pair_error:.1e}")
print(f"Test: count ratio for 4x injection, pair loss {pair_ratio:.4f}")
print(f"Temperature {T:.2f} K, kT {kT:.4f} eV")
print(f"SiO2 units {N_ox:.1e} cm^-3, Si atoms {N_si:.1e} cm^-3")
print(f"Injected fraction theta {theta:.1e}")
print(f"C* {C_eq:.1e} cm^-3, D {D_int:.1e} cm^2/s, k1 {k1:.2f} cm/s")
print(f"Dry growth: B {dry[0]:.0f} nm^2/h, A {dry[1]:.0f} nm")
print(f"Steam growth: B {steam[0]:.0f} nm^2/h, A {steam[1]:.0f} nm")
print(f"Dry rate at {x_ref:.0f} nm oxide: {R_ref:.2f} nm/h")
print(f"Injected flux there {g_ref:.3e} cm^-2 s^-1")
print(f"Supersaturation sigma there {sigma_ref:.3f}")
print(f"Matched K2 {K2:.3e} cm^4/s")
print(f"R1 {R1:.3f} nm/h, R2 {R2:.3f} nm/h")
print("Rate nm/h | sigma first | sigma pair | sqrt(R/R2) | pair exponent")
for R in (0.1 * R_ref, R_ref, 10 * R_ref, growth_rate(x_ref, steam)):
    sp = sigma_pair(R)
    print(f"{R:8.2f} | {sigma_first(R):8.3f} | {sp:7.3f} | "
          f"{np.sqrt(R / R2):7.3f} | {local_exponent(sp, 0.0, 1.0):.3f}")
print(f"Oxide from {x_start:.0f} to {x_end:.2f} nm in dry {hours:.0f} h")
print(f"Steam time for the same oxide {t_steam * 3600:.1f} s")
print(f"Boron diffusivity without oxidation {D_boron:.1e} cm^2/s")
print(f"Marker depth {marker_depth:.0f} nm, width {marker_width:.0f} nm")
print(f"Added spread, 1 h without oxidation {added_spread(hours):.1f} nm")
for name, (duration, first, pair) in extra.items():
    print(f"{name}: integral of sigma, first {first:.3f} h, pair {pair:.3f} h")
    print(f"{name}: added spread, first {added_spread(duration + first):.1f}"
          f" nm, pair {added_spread(duration + pair):.1f} nm")
print(f"Marker on grid: final width {np.sqrt(variance):.1f} nm, "
      f"formula {np.sqrt(expected):.1f} nm")
print(f"Pair loss needs adsorption length {ads_length * 1e4:.2f} um")
print(f"Adsorbed density {ads_density:.2e} cm^-2, "
      f"coverage {ads_density / site_density:.1e}")
print(f"Binding energy for a {layer * 1e7:.1f} nm layer {binding:.2f} eV")
print(f"Neglected: bulk drain / k1 {D_int / capture_length / k1:.2%} "
      f"(capture length {capture_length * 1e4:.0f} um)")
print(f"Neglected: relaxation time {tau:.2f} s (storage {storage:.0f})")
print(f"Neglected: surface deficit at run end (larger at marker), dry run {erfcx(np.sqrt(3600 / tau)):.2%}, "
      f"steam run {erfcx(np.sqrt(t_steam * 3600 / tau)):.2%}")
print(f"Neglected: drop of sigma at marker "
      f"{1 - np.exp(-marker_depth * 1e-7 / capture_length):.2%}")
print(f"Neglected: interface speed / k1 "
      f"{N_ox / N_si * R_ref * to_cm_s / k1:.1e}")
print(f"Neglected: silicon consumed {N_ox / N_si * (x_end - x_start):.1f} nm")
print(f"Neglected: vacancy share, at most {1 - f_int:.0%} of enhancement")
print(f"Neglected: p/n_i at boron {N_peak:.0e} cm^-3, n_i {n_i:.0e} cm^-3: "
      f"{hole_ratio:.3f}")
print(f"Neglected: C* change for +10 K {C_shift:.1%} "
      f"(formation energy {E_form:.1f} eV)")
print("success")
```

Printed output:

```
Test: transient formula, largest rel. error 3.3e-05
Test: steady balance with sinks, rel. error 2.1e-06
Test: pair master equation vs mean field, error 1.0e-03
Test: count ratio for 4x injection, pair loss 1.9969
Temperature 1273.15 K, kT 0.1097 eV
SiO2 units 2.2e+22 cm^-3, Si atoms 5.0e+22 cm^-3
Injected fraction theta 1.0e-03
C* 1.0e+11 cm^-3, D 5.0e-06 cm^2/s, k1 0.05 cm/s
Dry growth: B 11700 nm^2/h, A 165 nm
Steam growth: B 287000 nm^2/h, A 226 nm
Dry rate at 50 nm oxide: 44.15 nm/h
Injected flux there 2.698e+10 cm^-2 s^-1
Supersaturation sigma there 5.396
Matched K2 6.760e-14 cm^4/s
R1 8.182 nm/h, R2 1.106 nm/h
Rate nm/h | sigma first | sigma pair | sqrt(R/R2) | pair exponent
    4.42 |    0.540 |   1.234 |   1.998 | 0.724
   44.15 |    5.396 |   5.396 |   6.318 | 0.578
  441.51 |   53.962 |  19.003 |  19.978 | 0.525
  880.37 |  107.601 |  27.228 |  28.211 | 0.518
Oxide from 20 to 66.52 nm in dry 1 h
Steam time for the same oxide 182.4 s
Boron diffusivity without oxidation 1.5e-14 cm^2/s
Marker depth 1500 nm, width 30 nm
Added spread, 1 h without oxidation 103.9 nm
dry: integral of sigma, first 5.685 h, pair 5.552 h
dry: added spread, first 268.7 nm, pair 266.0 nm
steam: integral of sigma, first 5.685 h, pair 1.408 h
steam: added spread, first 248.9 nm, pair 125.5 nm
Marker on grid: final width 270.4 nm, formula 270.4 nm
Pair loss needs adsorption length 1.16 um
Adsorbed density 7.44e+07 cm^-2, coverage 5.5e-08
Binding energy for a 0.3 nm layer 0.91 eV
Neglected: bulk drain / k1 1.00% (capture length 100 um)
Neglected: relaxation time 2.00 s (storage 1000)
Neglected: surface deficit at run end (larger at marker), dry run 1.33%, steam run 5.88%
Neglected: drop of sigma at marker 1.49%
Neglected: interface speed / k1 1.1e-08
Neglected: silicon consumed 20.5 nm
Neglected: vacancy share, at most 5% of enhancement
Neglected: p/n_i at boron 1e+18 cm^-3, n_i 1e+19 cm^-3: 1.051
Neglected: C* change for +10 K 25.5% (formation energy 3.2 eV)
success
```
